# Potential–pH lines and the threshold for metal plating onto silicon

A dissolved metal ion plates onto a silicon wafer when taking up electrons from the silicon lowers the Gibbs energy. This tutorial derives that condition from the electrochemical potentials of the species. The same derivation gives the boundary lines of a potential–pH diagram. A ligand is then added to the bath, the surface potential of silicon at open circuit is bracketed, and the results are applied to silver ions in dilute hydrofluoric acid.

## 1. Premises and conventions

- Temperature $T$ and pressure are constant and uniform.
- Half-reactions are written as reductions, with the electrons on the left.
- Potentials are given against the standard hydrogen electrode (SHE). The junction potential between the bath and the SHE is taken as zero, so both solutions have the same inner potential $\phi$.
- The activity $a$ of a solute is its concentration divided by $c^\circ = 1$ mol/L. The activity of a gas is its partial pressure divided by 1 bar. Water and pure solids have $a=1$.
- $\mathrm{pH} = -\log_{10} a_{\mathrm{H}}$, where $a_{\mathrm H}$ is the activity of H⁺.
- The electrons at the silicon surface have a single electrochemical potential $\tilde\mu_e$. Electrons taken from the conduction band and electrons taken from the valence band then have the same Gibbs energy.
- The metal deposits as a pure bulk phase. The extra work of forming a small nucleus is left out.

A voltmeter with terminals of the same metal reads the difference of the electrochemical potentials of the electrons, divided by $-F$. The surface potential of the silicon is therefore defined by

$$\tilde\mu_e = \tilde\mu_e^{\mathrm{SHE}} - F E_{\mathrm{surf}} . \tag{1}$$

A more negative $E_{\mathrm{surf}}$ means electrons of higher energy.

## 2. Gibbs energy of a half-reaction

Consider

$$\mathrm{Ox} + m\,\mathrm{H^+} + n\,e^- \rightleftharpoons \mathrm{Red} + w\,\mathrm{H_2O}. \tag{2}$$

Let Ox have charge number $z$. Charge balance gives Red the charge number $z+m-n$.

**Step 1: the electrons of the reference.** In the SHE the reaction $\mathrm{H^+}+e^-\rightleftharpoons\tfrac12\mathrm{H_2}$ is at equilibrium with unit activities:

$$\mu^\circ_{\mathrm H}+F\phi+\tilde\mu_e^{\mathrm{SHE}}=\tfrac12\mu^\circ_{\mathrm{H_2}} .$$

Solving for $\tilde\mu_e^{\mathrm{SHE}}$ and inserting it in (1) gives

$$\tilde\mu_e=\tfrac12\mu^\circ_{\mathrm{H_2}}-\mu^\circ_{\mathrm H}-F\phi-FE_{\mathrm{surf}} . \tag{3}$$

**Step 2: products minus reactants.** A solute of charge number $z_j$ has the electrochemical potential $\mu_j^\circ+RT\ln a_j+z_jF\phi$. The Gibbs energy of reaction (2), per mole and from left to right, is

$$\begin{aligned}\Delta G={}&\mu^\circ_{\mathrm{Red}}+RT\ln a_{\mathrm{Red}}+(z+m-n)F\phi+w\mu^\circ_{\mathrm{W}}\\&-\mu^\circ_{\mathrm{Ox}}-RT\ln a_{\mathrm{Ox}}-zF\phi\\&-m(\mu^\circ_{\mathrm H}+RT\ln a_{\mathrm H}+F\phi)-n\tilde\mu_e .\end{aligned}$$

**Step 3: the inner potential drops out.** By (3), the term $-n\tilde\mu_e$ contributes $+nF\phi$. The coefficient of $F\phi$ is then $(z+m-n)-z-m+n=0$.

**Step 4: collect the standard terms.** They are gathered in the standard potential

$$E^0=-\frac{1}{nF}\left[\mu^\circ_{\mathrm{Red}}+w\mu^\circ_{\mathrm W}-\mu^\circ_{\mathrm{Ox}}-m\mu^\circ_{\mathrm H}-n\left(\tfrac12\mu^\circ_{\mathrm{H_2}}-\mu^\circ_{\mathrm H}\right)\right].$$

What remains is

$$\Delta G=nFE_{\mathrm{surf}}-nFE^0+RT\ln\frac{a_{\mathrm{Red}}}{a_{\mathrm{Ox}}\,a_{\mathrm H}^{m}} .$$

**Step 5: introduce pH.** Since $\ln a_{\mathrm H}=-\ln(10)\,\mathrm{pH}$, this can be written as

$$\Delta G=nF\,(E_{\mathrm{surf}}-E), \tag{4}$$

$$E=E^0-\frac{\ln(10)\,RT}{F}\,\frac mn\,\mathrm{pH}-\frac{RT}{nF}\ln\frac{a_{\mathrm{Red}}}{a_{\mathrm{Ox}}} . \tag{5}$$

Equation (5) is the boundary line in the potential–pH diagram. Its slope depends on the ratio of protons to electrons, $m/n$. A half-reaction without protons gives a horizontal line.

Equation (4) gives the direction on either side of the line. Below it, $E_{\mathrm{surf}}<E$ and $\Delta G<0$, so reduction is downhill. Above it, oxidation is downhill.

If a species has a stoichiometric coefficient other than one, its chemical potential is counted that many times. Its activity then enters (5) raised to that power, and further solutes enter the quotient in the same way.

## 3. Two lines for silicon in hydrofluoric acid

**Hydrogen.** For $2\mathrm{H^+}+2e^-\rightleftharpoons\mathrm{H_2}$ we have $m=n=2$. The bracket in the definition of $E^0$ becomes $\mu^\circ_{\mathrm{H_2}}-2\mu^\circ_{\mathrm H}-2(\tfrac12\mu^\circ_{\mathrm{H_2}}-\mu^\circ_{\mathrm H})=0$, so $E^0=0$ and

$$E_{\mathrm H}=-\frac{\ln(10)\,RT}{F}\,\mathrm{pH}-\frac{RT}{2F}\ln a_{\mathrm{H_2}} . \tag{6}$$

**Silicon.** Let the dissolved product be hexafluorosilicate:

$$\mathrm{SiF_6^{2-}}+6\mathrm{H^+}+4e^-\rightleftharpoons\mathrm{Si}+6\mathrm{HF}.$$

Both sides have zero net charge. With $m=6$ and $n=4$, and with the six HF molecules on the reduced side,

$$E_{\mathrm{Si}}=E^0_{\mathrm{Si}}-\frac32\,\frac{\ln(10)\,RT}{F}\,\mathrm{pH}-\frac{RT}{4F}\ln\frac{a_{\mathrm{HF}}^6}{a_{\mathrm{SiF_6}}} . \tag{7}$$

At fixed activities of the other species, the silicon line falls with pH one and a half times as steeply as the hydrogen line.

## 4. The plating threshold

For a metal ion,

$$\mathrm{M}^{n+}+n\,e^-\rightleftharpoons\mathrm{M(s)},$$

we have $m=0$ and $a_{\mathrm{Red}}=1$. Equation (5) becomes

$$E_{\mathrm M}=E^0_{\mathrm M}+\frac{RT}{nF}\ln a_{\mathrm M}, \tag{8}$$

where $a_{\mathrm M}$ is the activity of the free ion. By (4), plating is downhill when $E_{\mathrm{surf}}<E_{\mathrm M}$:

$$E_{\mathrm{surf}}-E^0_{\mathrm M}<\frac{RT}{nF}\ln a_{\mathrm M}.$$

Multiplying by the positive quantity $nF/RT$ keeps the inequality, and so does the exponential, which is an increasing function. The result is

$$a_{\mathrm M}>a^*=\exp\!\left[\frac{nF(E_{\mathrm{surf}}-E^0_{\mathrm M})}{RT}\right]. \tag{9}$$

The derivative of (9) shows how strongly the threshold depends on the surface potential:

$$\frac{d\log_{10}a^*}{dE_{\mathrm{surf}}}=\frac{nF}{\ln(10)\,RT}.$$

A shift of $E_{\mathrm{surf}}$ by $\ln(10)RT/(nF)$ in the negative direction lowers the threshold by a factor of ten.

## 5. What a ligand changes

Let a ligand L form the dissolved complexes $\mathrm{ML}_i$ with $i=1,\dots,N$, each containing one metal ion. Square brackets denote concentrations divided by $c^\circ$. The overall stability constants are

$$\beta_i=\frac{[\mathrm{ML}_i]}{[\mathrm M][\mathrm L]^i}.$$

Complex formation is taken to be at equilibrium and no metal salt precipitates. The total dissolved metal, $x=c_{\mathrm{total}}/c^\circ$, is the sum over the free ion and all complexes:

$$x=[\mathrm M]+\sum_{i=1}^N[\mathrm{ML}_i]=\alpha\,[\mathrm M],\qquad \alpha=1+\sum_{i=1}^N\beta_i[\mathrm L]^i . \tag{10}$$

Condition (9) applies to the free ion, so $[\mathrm M]=x/\alpha$ must exceed $a^*$:

$$x>x^*=\alpha\,a^*. \tag{11}$$

At fixed $E_{\mathrm{surf}}$ the threshold for the free ion is unchanged. The threshold for the total dissolved metal rises by the factor $\alpha$. In terms of potential, inserting $a_{\mathrm M}=x/\alpha$ in (8) gives

$$E_{\mathrm M}=E^0_{\mathrm M}+\frac{RT}{nF}\ln x-\frac{RT}{nF}\ln\alpha . \tag{12}$$

The ligand lowers the metal line by $(RT/nF)\ln\alpha$.

**Does it matter which species takes up the electrons?** Suppose the complex is reduced directly, $\mathrm{ML}_i+n\,e^-\rightleftharpoons\mathrm M(s)+i\,\mathrm L$, with the charge of the complex understood. This reaction is the dissociation of the complex followed by reduction of the free ion. Dissociation has the standard Gibbs energy $+RT\ln\beta_i$, so the standard potential is $E^0_{\mathrm M}-(RT/nF)\ln\beta_i$. The boundary is

$$E=E^0_{\mathrm M}-\frac{RT}{nF}\ln\beta_i+\frac{RT}{nF}\ln\frac{[\mathrm{ML}_i]}{[\mathrm L]^i}=E^0_{\mathrm M}+\frac{RT}{nF}\ln[\mathrm M],$$

because $[\mathrm{ML}_i]/[\mathrm L]^i=\beta_i[\mathrm M]$. This is again (8), so the threshold is the same for either path.

**Free and added ligand.** The quantity $[\mathrm L]$ in (10) counts the free ligand. A metal ion binds at most $N$ ligands, so the metal holds at most $Nx$ of the ligand. If the ligand binds to nothing else, its total therefore lies between $[\mathrm L]$ and $[\mathrm L]+Nx$.

## 6. Which surface potential belongs in the threshold?

A wafer in a bath has no external lead, and the plating metal itself can shift $E_{\mathrm{surf}}$. The following premises settle which value to use:

- The wafer is in the dark and has one potential $E_{\mathrm{surf}}$ over its whole surface.
- Charge is exchanged by three couples: silicon, hydrogen and the metal. Dissolved oxygen and other oxidants are absent.
- Each couple $k$ carries a current $i_k(E_{\mathrm{surf}})$, counted positive for oxidation. It is continuous, strictly increasing, and zero at the couple's own boundary $E_k$.
- The currents are those at the onset of plating, before a deposit has altered the silicon and hydrogen currents. For the comparison of directions, a trace of the solid metal is taken to be present, so that the metal couple can run either way.
- $E_{\mathrm{Si}}<E_{\mathrm H}$.

**Without the metal.** At open circuit the sum $J=i_{\mathrm{Si}}+i_{\mathrm H}$ is zero. At $E_{\mathrm{Si}}$ the silicon current is zero and the hydrogen current is negative, so $J<0$. At $E_{\mathrm H}$ the hydrogen current is zero and the silicon current is positive, so $J>0$. Because $J$ is continuous and increasing, it has one zero $E_{\mathrm s}$, with

$$E_{\mathrm{Si}}<E_{\mathrm s}<E_{\mathrm H}. \tag{13}$$

Silicon dissolves at this potential while hydrogen forms.

**With the metal.** Now $J+i_{\mathrm M}=0$. Suppose $E_{\mathrm M}>E_{\mathrm s}$. At $E_{\mathrm s}$ we have $J=0$ and $i_{\mathrm M}<0$, so the sum is negative. At $E_{\mathrm M}$ we have $i_{\mathrm M}=0$ and $J>0$, so the sum is positive. The new open-circuit potential lies between $E_{\mathrm s}$ and $E_{\mathrm M}$. It is below $E_{\mathrm M}$, so the metal plates.

If instead $E_{\mathrm M}<E_{\mathrm s}$, the signs are reversed. The new potential lies above $E_{\mathrm M}$, and the metal dissolves.

The metal-free open-circuit potential $E_{\mathrm s}$ can therefore be inserted for $E_{\mathrm{surf}}$ in (9) and (11). The shift that the metal causes does not change the verdict.

**A bound that does not need $E_{\mathrm s}$.** The threshold (9) increases with potential, and $E_{\mathrm s}<E_{\mathrm H}$. Hence $a^*$ is smaller than the value obtained by inserting (6):

$$a^*<a_{\mathrm{up}}=\exp\!\left[\frac{nF(E_{\mathrm H}-E^0_{\mathrm M})}{RT}\right]=\frac{a_{\mathrm H}^{\,n}}{a_{\mathrm{H_2}}^{\,n/2}}\exp\!\left(-\frac{nFE^0_{\mathrm M}}{RT}\right). \tag{14}$$

A free-ion activity above $a_{\mathrm{up}}$ is sufficient for plating under the premises of this section. With a ligand, the corresponding bound on the total dissolved metal is $\alpha\,a_{\mathrm{up}}$.

## 7. Illustration: silver ions in dilute hydrofluoric acid

**The bath.** The temperature is 298.15 K, the pH is 1.9, and hydrogen is present at 1 bar. The bath contains 10⁻⁶ kg/m³ of dissolved silver, which is 1 µg/L. With an atomic mass of 107.87 amu, the total silver is

$x=$ 9.27 × 10⁻⁹.

**The model parameters.** The following values are assumed, so the results describe a model bath:

- standard potentials of 0.8 V for Ag⁺/Ag and −1.2 V for the silicon couple;
- activities of 0.3 for HF and 10⁻⁶ for hexafluorosilicate;
- a metal-free open-circuit potential $E_{\mathrm s}$ of −0.3 V;
- a ligand with $\beta_1=$ 10⁴, $\beta_2=$ 10⁸ and a free concentration $[\mathrm L]=$ 0.01, with no other complexes of silver.

**Step 1: check the surface potential.** Equations (6) and (7) give $E_{\mathrm H}=$ −0.112 V and $E_{\mathrm{Si}}=$ −1.41 V. The assumed $E_{\mathrm s}$ lies between them, as (13) requires.

**Step 2: threshold without the ligand.** For silver $n=1$. Equation (9) gives

$a^*=$ 2.55 × 10⁻¹⁹.

One decade of this threshold corresponds to 59.2 mV of surface potential. The bound from the hydrogen line, (14), is $a_{\mathrm{up}}=$ 3.78 × 10⁻¹⁶.

**Step 3: threshold with the ligand.** The factor is $\alpha=1+\beta_1[\mathrm L]+\beta_2[\mathrm L]^2=$ 10101. It lowers the silver line by 237 mV. Silver binds at most the fraction $2x/[\mathrm L]=$ 1.85 × 10⁻⁶ relative to the free ligand.

| Quantity | Without ligand | With ligand |
|---|---|---|
| Threshold for total silver, $x^*$ | 2.55 × 10⁻¹⁹ | 2.57 × 10⁻¹⁵ |
| Sufficient bound from the hydrogen line | 3.78 × 10⁻¹⁶ | 3.82 × 10⁻¹² |
| Silver boundary $E_{\mathrm M}$ (V) | 0.325 | 0.0879 |

**Step 4: compare.** The silver content $x$ exceeds every threshold and bound in the table. Silver therefore plates in the model bath with and without the ligand. Because $x$ also exceeds the hydrogen-line bound, this verdict holds for every $E_{\mathrm s}$ allowed by (13).

**Step 5: the ligand factor needed.** At the assumed $E_{\mathrm s}$, equation (11) puts this silver content below the threshold when

$\alpha>x/a^*=$ 3.64 × 10¹⁰.

The ligand in the model bath supplies a factor of 10101, which is smaller than the factor required.